# TR-BDF2: Amplification Factor, L-Stability and the Shared Jacobian Coefficient

## A field that will not settle

A uniform n-type layer, with parameters roughly those of a 4H-SiC drift region, carries no current until the current density is switched abruptly to 100 A/cm². In the model below, the electric field then rises to 69.35 V/cm with a time constant of 0.596 ps. With a time step of 100 ps, the trapezoidal rule gives 137.07 V/cm after one step and 3.23 V/cm after two. TR-BDF2 with the same step gives 71.24 and 69.30 V/cm. Yet its own intermediate value in the first step is 135.94 V/cm, nearly as wrong as the trapezoidal result.

The amplification factor explains all these numbers. It also shows what is special about the intermediate fraction \(2-\sqrt2\), and what is not.

## The two stages

Let \(y'=f(t,y)\), let \(h\) be the time step, and let \(g\) be a fraction with \(0<g<1\). Subscripts \(n\), \(g\) and \(n+1\) denote the times \(t\), \(t+gh\) and \(t+h\).

The first stage is the trapezoidal rule over the interval \(gh\):

\[
y_g=y_n+\frac{gh}{2}(f_n+f_g). \tag{1}
\]

The second stage passes a quadratic through the three values and requires its slope at the end to equal \(f_{n+1}\). With \(s=(\text{time}-t)/h\), the quadratic is

\[
p(s)=y_n\frac{(s-g)(s-1)}{g}+y_g\frac{s(s-1)}{g(g-1)}+y_{n+1}\frac{s(s-g)}{1-g}.
\]

Each fraction equals one at its own point and zero at the other two. At \(s=1\), the derivatives of the three numerators are \(1-g\), \(1\) and \(2-g\). Since \(dp/ds\) is \(h\) times the time derivative,

\[
\frac{1-g}{g}\,y_n-\frac{1}{g(1-g)}\,y_g+\frac{2-g}{1-g}\,y_{n+1}=h f_{n+1}. \tag{2}
\]

This is the second-order backward-difference formula, BDF2, on unequal intervals.

## The amplification factor

For the test equation \(y'=\lambda y\), put \(z=h\lambda\). Equation (1) becomes \((1-gz/2)y_g=(1+gz/2)y_n\), so

\[
\frac{y_g}{y_n}=\frac{2+gz}{2-gz}. \tag{3}
\]

In (2), the right side is \(zy_{n+1}\). Multiplication by \(g(1-g)\) gives

\[
g\,[\,2-g-(1-g)z\,]\,y_{n+1}=y_g-(1-g)^2y_n .
\]

Now insert (3) and use the common denominator \(2-gz\). The numerator on the right is

\[
\begin{aligned}
&2+gz-(1-g)^2(2-gz)\\
&\quad=2[1-(1-g)^2]+gz[1+(1-g)^2]\\
&\quad=g\{2(2-g)+[1+(1-g)^2]z\},
\end{aligned}
\]

because \(1-(1-g)^2=g(2-g)\). The factor \(g\) cancels, and \(R=y_{n+1}/y_n\) is

\[
\boxed{R(z)=\frac{2(2-g)+[1+(1-g)^2]z}{(2-gz)[\,2-g-(1-g)z\,]}}. \tag{4}
\]

At \(z=0\) this gives \(R=1\), as it must. For \(g\to0\) or \(g\to1\) at fixed \(z\), it reduces to \((2+z)/(2-z)\), the trapezoidal factor for a full step.

## Proof of L-stability

A method is A-stable if \(|R(z)|\le1\) whenever \(\operatorname{Re}z\le0\). It is L-stable if, in addition, \(R(z)\to0\) as \(|z|\to\infty\).

**Poles.** The denominator of (4) vanishes at

\[
z=\frac2g,\qquad z=\frac{2-g}{1-g}.
\]

Both are positive for \(0<g<1\), so \(R\) is analytic in the closed left half-plane. The condition on \(g\) matters: for \(1<g<2\) the second pole is negative. At \(g=1.2\) it lies at \(z=-4\), and a calculation of the stages at \(z=-3.99\) gives \(|R|=187.8\).

**Imaginary axis.** Let \(z=iw\) with real \(w\), and write \(N\) and \(D\) for the numerator and denominator of (4). Then

\[
\begin{aligned}
|D|^2&=(4+g^2w^2)[(2-g)^2+(1-g)^2w^2],\\
|N|^2&=4(2-g)^2+[1+(1-g)^2]^2w^2.
\end{aligned}
\]

The constant terms in \(|D|^2-|N|^2\) cancel. The coefficient of \(w^2\) is

\[
4(1-g)^2+g^2(2-g)^2-[1+(1-g)^2]^2.
\]

Put \(q=(1-g)^2\), so that \(g(2-g)=1-q\). The coefficient becomes \(4q+(1-q)^2-(1+q)^2=0\). What remains is

\[
|D|^2-|N|^2=g^2(1-g)^2w^4\ge0. \tag{5}
\]

Hence \(|R|\le1\) on the imaginary axis, with equality at \(w=0\) alone.

**Interior.** The numerator has degree one and the denominator degree two, so \(R\to0\) in every direction. Close the imaginary axis with a semicircle in the left half-plane, large enough that \(|R|<1\) on it. By the maximum-modulus principle, the largest \(|R|\) in the enclosed region occurs on its boundary, where it is at most one. Letting the radius grow covers the whole half-plane. This proves A-stability, and the limit at infinity completes L-stability.

The proof holds for every \(g\) between zero and one. L-stability therefore does not single out \(2-\sqrt2\).

## Equal Jacobian coefficients

For a nonlinear equation, each stage is solved by a Newton iteration. Let \(J=\partial f/\partial y\). Differentiating (1) with respect to its unknown \(y_g\) gives the matrix

\[
I-a_1hJ,\qquad a_1=\frac g2 .
\]

Divide (2) by \((2-g)/(1-g)\), so that \(y_{n+1}\) also has unit coefficient. Its matrix is

\[
I-a_2hJ,\qquad a_2=\frac{1-g}{2-g}.
\]

The coefficients are equal when

\[
g(2-g)=2(1-g)\quad\Longrightarrow\quad g^2-4g+2=0 .
\]

The roots are \(2\pm\sqrt2\), and one lies between zero and one:

\[
\boxed{g=2-\sqrt2\approx0.5858},\qquad a=a_1=a_2=1-\frac1{\sqrt2}\approx0.2929. \tag{6}
\]

What is shared is the coefficient of \(hJ\). The matrices themselves are identical if \(J\) is constant or is held fixed over the step. In a nonlinear device \(J\) changes with the state, and a reused matrix is then an approximation.

Suppose the factorized first-stage matrix is used to iterate on the second stage of a linear problem. One update multiplies the error by

\[
I-(I-a_1hJ)^{-1}(I-a_2hJ)=(a_2-a_1)(I-a_1hJ)^{-1}hJ .
\]

For an eigenvalue \(\lambda\) of \(J\), the multiplier is \((a_2-a_1)h\lambda/(1-a_1h\lambda)\). Its modulus tends to \(|a_2/a_1-1|\) when \(|h\lambda|\) is large. At \(g=1/2\) the coefficients are \(1/4\) and \(1/3\), so a stiff error falls only by a factor of three per update. At \(g=2-\sqrt2\) the multiplier is zero, and one update solves the linear stage.

## Accuracy at the same fraction

The one-step error can be found for nonlinear \(f\) directly. Start from the exact value at \(t\), and define error as numerical minus exact value. Assume a smooth solution and small \(h\|J\|\).

The trapezoidal rule over an interval \(k\) has error \(k^3y'''/12\) to leading order. The intermediate error is therefore \(e_g=g^3h^3y'''/12\).

If exact values are interpolated, the leading difference between the solution and its quadratic is \(h^3y'''s(s-g)(s-1)/6\). Its derivative at \(s=1\) is \((1-g)h^3y'''/6\). The exact values thus satisfy (2) with this amount subtracted from the right side. Subtracting that relation from the numerical one gives

\[
-\frac{e_g}{g(1-g)}+\frac{2-g}{1-g}e_{n+1}=\frac{1-g}{6}h^3y'''+O(h^4).
\]

The difference between \(hf\) at the numerical and exact end values is of order \(h^4\), so it is inside the last term. Solving for the end error,

\[
e_{n+1}=\frac{1-g}{2-g}\left[\frac{1-g}{6}+\frac{g^2}{12(1-g)}\right]h^3y'''=C\,h^3y''',
\]

\[
C=\frac{2(1-g)^2+g^2}{12(2-g)}=\frac{3g^2-4g+2}{12(2-g)}. \tag{7}
\]

The local error is of third order, and the accumulated error over a fixed time is of second order. The numerator of \(dC/dg\), apart from a positive factor, is

\[
(6g-4)(2-g)+(3g^2-4g+2)=-3(g^2-4g+2).
\]

It changes from negative to positive at \(g=2-\sqrt2\). The fraction that equalizes the coefficients also minimizes the leading error constant. The gain is small: \(C=0.04044\) there, against \(0.04167\) at \(g=1/2\), a reduction of about 3%.

For \(y'=-y^2\), \(y(0)=1\) and \(h=10^{-3}\), dividing the actual one-step error by \(h^3y'''(0)=-6h^3\) gives \(0.04033\), in agreement with (7) at this finite step.

## What L-stability leaves open

At the special fraction, \(2-g=\sqrt2\) and \(1-g=\sqrt2-1\). The denominator of (4) becomes \(2\sqrt2(1-az)^2\), and its numerator becomes \(2\sqrt2+(4-2\sqrt2)z\). Division by \(2\sqrt2\) gives

\[
R(z)=\frac{1+bz}{(1-az)^2},\qquad b=\sqrt2-1. \tag{8}
\]

For a decaying real mode let \(z=-x\), \(x>0\). The factor changes sign at \(x=1/b=1+\sqrt2\approx2.414\). The numerator of \(dR/dx\), after a positive factor is removed, is

\[
-b(1+ax)-2a(1-bx)=abx-(b+2a)=abx-1,
\]

because \(b+2a=1\). The minimum is at \(x=1/(ab)=4+3\sqrt2\approx8.243\). There \(ax=1/b=1+\sqrt2\) and \(bx=1/a=2+\sqrt2\), so

\[
R_{\min}=-\frac{1+\sqrt2}{(2+\sqrt2)^2}=-\frac{\sqrt2-1}{2}\approx-0.207,
\]

where \((2+\sqrt2)^2=2(1+\sqrt2)^2\) was used.

A decaying deviation can therefore overshoot by up to 20.7% of its size in one step. This can destroy positivity. If a density relaxes linearly to \(n_0\) from \(11n_0\), the initial deviation is \(10n_0\). At the worst step the new density is \(n_0(1-2.07)=-1.07n_0\). The condition \(|R|\le1\) bounds the size of the deviation, not the sign of the density, and the limit at infinity does not change this.

For large \(|z|\), (8) gives

\[
R\simeq\frac{b}{a^2z}=\frac{2+2\sqrt2}{z}\approx\frac{4.828}{z}. \tag{9}
\]

The same decay occurs for large positive \(z\). A physical instability whose growth time is much shorter than the time step can thus be suppressed numerically. Damping in the calculation is then no evidence that the device is stable.

The intermediate factor (3) tends to \(-1\), not zero. For \(|z|\gg1\) the second stage removes most of this ringing, but the intermediate value should not be read as a resolved waveform.

## A drift-diffusion model

Take one-dimensional electron transport with constant mobility \(\mu\), permittivity \(\varepsilon\) and fully ionized donors. Let \(q>0\) be the elementary charge, \(n\) the electron density and \(N_D(x)\) the donor density. Conventional current is positive along \(x\). The equations are

\[
\varepsilon E_x=q(N_D-n),\qquad
J_{\rm tot}=q\mu nE+qD n_x+\varepsilon E_t. \tag{10}
\]

The last term is displacement current. The total current density \(J_{\rm tot}\) is uniform in one dimension and is prescribed.

Let \(N\) be a reference doping, \(V_T=k_BT/q\), and \(D=\mu V_T\). Measure time in \(\tau=\varepsilon/(q\mu N)\), length in \(L_D=\sqrt{\varepsilon V_T/(qN)}\), field in \(V_T/L_D\), and density in \(N\). Then (10) becomes

\[
e_t=j-ne-n_x,\qquad n=c-e_x, \tag{11}
\]

where \(e\), \(j\) and \(c\) are the scaled field, current and doping. Ohmic contacts with \(n=c\) impose \(e_x=0\).

A nonlinear case has length 10, current \(j=0.5\), 41 grid nodes and doping \(c=1-0.5\exp\{-[(x-5)/1.5]^2\}\). It starts from \(e=0\). At time 2, runs with 100, 200 and 400 steps have largest errors \(2.69\times10^{-6}\), \(6.71\times10^{-7}\) and \(1.68\times10^{-7}\), relative to an accurate time integration on the same grid. Halving the step divides the error by four, which confirms second order in time; it says nothing about the grid error, which is much larger here: halving the grid spacing shifts the field at time 2 by about \(7\times10^{-4}\).

The cost of unequal coefficients appears in ten steps of length 1. One matrix, evaluated at the start of each step, serves both stages, and iteration ends when the largest update is below \(10^{-12}\). The BDF2 stages need 56 updates in total at \(g=2-\sqrt2\) and 118 at \(g=1/2\). The excess comes from the reuse: if the second stage at \(g=1/2\) is given its own matrix \(I-a_2hJ\), it also needs 56 updates, at the price of a second factorization per step. With equal coefficients, a linear problem would need two updates per stage by this count: one solves the stage and the next confirms it. The average here is 5.6, because \(J\) changes with the field.

Poisson's equation can instead be kept as an algebraic row. For \(My'=f(y)\) with constant \(M\), the stage matrices are \(M-ahJ\), and the equality of coefficients is unchanged. In an algebraic row (1) gives \(f_g=-f_n\), so the intermediate state satisfies the constraint only if the initial state does.

## The current step, in numbers

For uniform doping and a uniform field, the density stays at \(N\). Equation (10) reduces to

\[
\tau\frac{dE}{dt}=\frac{J_{\rm tot}}{\sigma}-E,\qquad \sigma=q\mu N. \tag{12}
\]

With the rough values \(\mu=900\) cm²/Vs and relative permittivity 9.7, and with \(N=10^{16}\) cm⁻³, the conductivity is \(1.442\) S/cm and \(\tau=0.5956\) ps. The final field is \(100/1.442=69.35\) V/cm. For \(h=100\) ps,

\[
z=-\frac{100}{0.5956}=-167.9 .
\]

The current already has its new value at the start of the first step. The deviation from the final field is then multiplied by \(R\) in each step, so \(E_m=69.35(1-R^m)\) V/cm after \(m\) steps.

For the trapezoidal rule, the factor is

\[
\frac{1-83.95}{1+83.95}=-0.9765 .
\]

The first field is \(69.35(1+0.9765)=137.07\) V/cm. After ten steps, or 1 ns, it is still 14.70 V/cm. The method is A-stable, but its factor tends to \(-1\) for stiff modes.

For TR-BDF2, (8) gives

\[
R=\frac{1-0.4142(167.9)}{[1+0.2929(167.9)]^2}\approx-0.0272 .
\]

The first error is 2.7% of the final field; after two steps it is below 0.1%. The intermediate value is given by (3), with \(gz/2=-49.2\). Its factor is \(-48.2/50.2=-0.960\), hence the 135.94 V/cm at the start.

This comparison holds the step length fixed. TR-BDF2 solves two implicit stages per step and the trapezoidal rule one.

The size of the ringing depends on how the current is switched. If the first step used the old current, zero, at its start, the first trapezoidal field would be \(69.35\times83.95/84.95=68.53\) V/cm, and the ringing would start at only about 1% of the final field. For a linear ramp lasting 1 ns, the target field rises at \(r=69.35/1000\) V/cm per ps. Equation (12) has the solution \(E=r(t-\tau)+r\tau e^{-t/\tau}\). The trapezoidal rule reproduces the linear part without error, since its derivative is constant. During the ramp only the remainder rings, with initial size \(r\tau=0.041\) V/cm, or 0.06% of the final field. The corner at the end of the ramp starts a second ringing of the same initial size. After the ten steps of this ramp, its sign is opposite to that of what is left of the first, and the sum has a size of only about \(0.21\,r\tau\), or 0.009 V/cm. After an odd number of steps the two would add.

TR-BDF2 also has its awkward steps. Its factor changes sign at \(h=1.44\) ps, and its largest overshoot occurs at 4.91 ps. Much longer steps damp this mode more strongly, but do not resolve its motion.

## How close is this to a real layer?

The doping and current density are of the order found in kilovolt-class SiC devices in conduction. Two assumptions are weak on the picosecond scale: that the external circuit switches the current instantly, and that the electron current follows the field instantly. The first depends on the circuit; the second can be estimated here. With a rough effective mass of 0.4 electron masses, the mobility implies a momentum relaxation time \(\tau_m\) of about 0.2 ps, roughly a third of \(\tau\). If \(J_e\) is the electron current density, a simple inertial model is

\[
\tau_m\dot J_e+J_e=\sigma E,\qquad
\varepsilon\dot E=J_{\rm tot}-J_e .
\]

For deviations proportional to \(e^{\lambda t}\), elimination of \(J_e\) gives \(\tau_m\lambda^2+\lambda+1/\tau=0\). Since \(4\tau_m/\tau>1\), the roots are complex, about \(-2.4\pm1.5i\) per ps. With these inputs the relaxation becomes a strongly damped oscillation, and the values of \(z\) lie off the real axis. The margin is narrow: \(4\tau_m/\tau=1.37\) scales as \(\mu^2\) and as the mass, so the roots are already real at \(\mu=750\) cm²/Vs or for a mass below about 0.29. At \(h=100\) ps, \(|R|\) changes from 0.027 to 0.016, so strong damping remains, although (12) does not describe the picosecond waveform.

Temperature matters too. If mobility varies roughly as \(T^{-2.4}\) at fixed electron density, \(\tau\) at 450 K is about 1.6 ps and \(R\approx-0.07\). Since \(\tau_m\) falls as \(\tau\) rises, \(4\tau_m/\tau\) is then about 0.2, and the inertial model no longer oscillates. A rough 20% mobility anisotropy shifts \(\tau\) by a similar fraction. Smaller effects are incomplete ionization and velocity saturation, with a drift velocity 0.3% of its rough limit. A single level 0.07 eV deep leaves about 1.5% of the donors neutral. Nitrogen in 4H-SiC occupies two lattice sites, one of them deeper, and rough depths for the pair (0.05 and 0.09 eV, or 0.06 and 0.13 eV) raise this to about 2% or 6%. The degeneracy correction is about 0.02%.

The field is about \(3\times10^{-5}\) of a rough breakdown field of 2.5 MV/cm, so impact ionization is negligible in this conducting state. That conclusion does not carry over to blocking or avalanche operation, where carrier generation can produce growing modes and the warning after (9) applies. The remaining values are in the numerical output.

## Numbers as computed

```
special fraction g = 0.585786
shared coefficient of h*J = 0.292893
largest |R| in scanned left half-plane = 1.000000
|R| at g=1.2, z=-3.99 = 187.8
limit of z*R at special g = 4.8284
R changes sign at z = -2.4142
lowest R on negative axis = -0.2071 at z = -8.243
error constant C: formula 0.04044, measured 0.04033
error constant C at g=0.5 = 0.04167
device grid: 41 nodes, length 10 Debye lengths
device drive j = 0.5, lowest doping = 0.50
device errors, 100/200/400 steps: 2.69e-06 6.71e-07 1.68e-07
measured order = 2.001
stage matrix difference, special g = 0.0e+00
stage matrix difference, g=0.5 = 2.758
stiff contraction with reused matrix, g=0.5 = 0.3333
BDF2 iterations in 10 steps, special g = 56
BDF2 iterations in 10 steps, g=0.5 = 118
relative permittivity (rough) = 9.7
electron mobility (rough) = 900 cm2/Vs
donor density = 1.0e+16 cm^-3
current density = 100 A/cm2, time step = 100 ps
conductivity = 1.4420 S/cm
dielectric relaxation time = 0.5956 ps
final field = 69.350 V/cm
z = -167.89
trapezoidal factor = -0.97646
TR-BDF2 factor R = -0.02723
trapezoidal field, steps 1,2,10 = 137.07, 3.23, 14.70 V/cm
TR-BDF2 field, steps 1,2,10 = 71.238, 69.299, 69.350 V/cm
TR-BDF2 intermediate field, step 1 = 135.94 V/cm
step at sign change of R = 1.44 ps
step at largest overshoot = 4.91 ps
ramp rise time = 1000 ps
initial trapezoidal ringing scale on ramp = 0.0413 V/cm
effective mass (rough) = 0.4 electron masses
momentum relaxation time = 0.2047 ps
momentum/dielectric time ratio = 0.344
rates with inertia = -2.443 +/- 1.495 i per ps
|R| with inertia = 0.01640
mobility law (rough): T^-2.4, hot case 450 K
dielectric time at 450 K = 1.576 ps, R = -0.06592
mobility anisotropy (rough) = 20 %
saturation velocity (rough) = 2.0e+07 cm/s
low-field drift/saturation velocity = 0.00312
donor depth (rough) = 0.07 eV, valleys = 3
unionized donor fraction = 1.53 %
conduction-band density of states = 1.90e+19 cm^-3
degeneracy correction = 0.0186 %
breakdown field (rough) = 2.5 MV/cm
final/breakdown field = 2.77e-05
```
